# Centroid of a core-removal spectrum and the frozen-orbital Hartree-Fock energy

## 1. What symmetry fixes

The centroid of a photoelectron spectrum is an energy. For a prescribed initial determinant it is linear in the Hamiltonian, being the mean energy of the suddenly ionized state minus that of the initial state. Electrons that keep their orbitals cancel in this difference, apart from their interaction with the removed electron. If $i$ is the emptied spin orbital, the centroid can therefore contain only its one-electron energy $h_{ii}$ and its pair interactions $\langle ij\|ij\rangle$ with the other occupied spin orbitals. Relabelling those other orbitals leaves the determinant unchanged up to a sign, so all pairs share one coefficient:

$$\bar B=\alpha h_{ii}+\beta\sum_j^{\rm occ}\langle ij\|ij\rangle .$$

Two special Hamiltonians fix the coefficients. Adding $c$ to the energy of every electron raises $h_{ii}$ by $c$ and lowers the removal energy by $c$, so $\alpha=-1$. An interaction equal to a constant $u$ for every pair has total energy $uN(N-1)/2$. Removing one electron changes this by $-u(N-1)$, while the pair sum equals $u(N-1)$, so $\beta=-1$. Hence $\bar B=-F_{ii}$, the negative diagonal Fock element. It remains to show that the measured intensities produce this mean, and under which conditions.

## 2. Statement and conventions

The algebra uses atomic units. Indices $i,j,k,l$ denote occupied spin orbitals, $a,b$ empty ones, and $p,q,r,s$ any. With $\langle pq|rs\rangle=\iint\phi_p^*(1)\phi_q^*(2)r_{12}^{-1}\phi_r(1)\phi_s(2)$ and $\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle$,

$$H=\sum_{pq}h_{pq}a_p^\dagger a_q+\tfrac14\sum_{pqrs}\langle pq\|rs\rangle a_p^\dagger a_q^\dagger a_s a_r .$$

The nuclear repulsion is a constant that cancels from binding energies at fixed geometry. Let $\Phi$ be a normalized $N$-electron Hartree-Fock determinant with canonical orbitals,

$$F_{pq}=h_{pq}+\sum_j\langle pj\|qj\rangle=\varepsilon_p\delta_{pq},\qquad E_{\rm HF}=\langle\Phi|H|\Phi\rangle .$$

Let $|f\rangle$ be all eigenstates of the same $H$ with $N-1$ electrons, continua included. The claim is

$$I_f=|\langle f|a_i|\Phi\rangle|^2,\quad B_f=E_f-E_{\rm HF}:\qquad \sum_fI_f=1,\qquad \sum_fI_fB_f=-\varepsilon_i .$$

The reference is $E_{\rm HF}$, not the exact ground-state energy, because $\Phi$ is in general not an eigenstate of $H$.

## 3. Sudden intensities

Let the photoelectron occupy a fast orbital $k$ that is empty in $\Phi$ and in the ion; in this section only, $k$ denotes this orbital and not an occupied one. Neglecting its interaction with the ion, the final state is $a_k^\dagger|f\rangle$. The dipole operator is $D=\sum_{pq}d_{pq}a_p^\dagger a_q$, and the amplitude contains

$$a_ka_p^\dagger a_q|\Phi\rangle=\delta_{kp}a_q|\Phi\rangle-a_p^\dagger a_ka_q|\Phi\rangle .$$

The last term vanishes because $a_ka_q\Phi=-a_qa_k\Phi=0$. Thus

$$\langle f|a_kD|\Phi\rangle=\sum_jd_{kj}\langle f|a_j|\Phi\rangle .$$

For removal from one core orbital, only $j=i$ is kept. If $|d_{ki}|^2$ times the photoelectron density of states is constant over the spectrum, the normalized intensities are the $I_f$ above. At fixed photon energy each final state has a different kinetic energy, so this constancy is an assumption; Section 7 estimates its effect.

Electron losses on the way out of a film are not part of $I_f$. Satellites and shake-off created together with the core hole are.

## 4. Proof

Closure in the $(N-1)$-electron space gives

$$\sum_fI_f=\langle a_i^\dagger a_i\rangle=1,\qquad
\sum_fI_fE_f=\langle a_i^\dagger Ha_i\rangle ,$$

where expectation values are in $\Phi$. Write $Ha_i=a_iH+[H,a_i]$. Since $i$ is occupied, $a_i^\dagger a_i\Phi=\Phi$. Acting with this number operator to the left gives $\langle a_i^\dagger a_iH\rangle=E_{\rm HF}$, without requiring $\Phi$ to be an eigenstate. Therefore

$$\sum_fI_fB_f=\langle a_i^\dagger[H,a_i]\rangle .$$

For the one-electron part,

$$[a_p^\dagger a_q,a_i]=-a_p^\dagger a_ia_q-(\delta_{ip}-a_p^\dagger a_i)a_q=-\delta_{ip}a_q .$$

For the two-electron part, $a_i$ commutes with the pair $a_sa_r$. Moving it through two creators gives

$$a_ia_p^\dagger a_q^\dagger=\delta_{ip}a_q^\dagger-\delta_{iq}a_p^\dagger+a_p^\dagger a_q^\dagger a_i,$$

and hence $[a_p^\dagger a_q^\dagger,a_i]=\delta_{iq}a_p^\dagger-\delta_{ip}a_q^\dagger$. Because $\langle pi\|rs\rangle=-\langle ip\|rs\rangle$, the two delta terms contribute equally. With the prefactor $1/4$ they give

$$[H,a_i]=-\sum_qh_{iq}a_q-\tfrac12\sum_{qrs}\langle iq\|rs\rangle a_q^\dagger a_sa_r .$$

In a determinant $\langle a_i^\dagger a_q\rangle=\delta_{iq}$. For occupied $q=j$,

$$\langle a_i^\dagger a_j^\dagger a_sa_r\rangle=\delta_{ir}\delta_{js}-\delta_{is}\delta_{jr},$$

and the value is zero for empty $q$. Consequently

$$\begin{aligned}
\langle a_i^\dagger[H,a_i]\rangle
&=-h_{ii}-\tfrac12\sum_j\big(\langle ij\|ij\rangle-\langle ij\|ji\rangle\big)\\
&=-h_{ii}-\sum_j\langle ij\|ij\rangle=-F_{ii}=-\varepsilon_i .
\end{aligned}$$

This proves the claim. The state $a_i\Phi$ is the ion determinant with all remaining orbitals frozen, so the same number is the frozen-orbital removal energy. Relaxation does not move the centroid: it redistributes intensity among the eigenstates.

For one electron, $-\varepsilon_i=-h_{ii}$ and the ion is the vacuum, so there is one line. With several interacting electrons, a single line at $-\varepsilon_i$ requires $a_i\Phi$ itself to be an eigenstate.

The proof uses closure but not a complete one-electron basis. It therefore also holds in a finite orbital basis, provided that Hartree-Fock and all final states use that same basis.

### Removal from a mixture of orbitals

If several occupied orbitals contribute, the removal operator is $b=\sum_id_ia_i$ with $\sum_i|d_i|^2=1$. For occupied $i,j$ one has $a_i^\dagger a_j\Phi=\delta_{ij}\Phi$, so $\langle a_j^\dagger a_iH\rangle=\delta_{ij}E_{\rm HF}$. The contractions above, with $a_j^\dagger$ on the left, give $\langle a_j^\dagger[H,a_i]\rangle=-F_{ij}$. Canonical orbitals remove the cross terms:

$$\bar B=-\sum_{ij}d_j^*d_iF_{ij}=-\sum_i|d_i|^2\varepsilon_i .$$

Individual lines may still show interference between the two removal paths.

## 5. Main line, satellites and finite windows

Let the main line have binding energy $B_0$ and weight $I_0$, and let $B_{\rm s}$ be the mean of everything else. The rule reads $-\varepsilon_i=I_0B_0+(1-I_0)B_{\rm s}$. Subtracting $B_0$ gives

$$B_{\rm s}-B_0=\frac{-\varepsilon_i-B_0}{1-I_0}.$$

A small satellite fraction must lie far above the main line if the gap $-\varepsilon_i-B_0$ is large. This gap is the relaxation energy when the main line is represented by a relaxed determinant. For an exact eigenstate it also contains the correlation energy of the ion, because $B_0$ is measured from $E_{\rm HF}$.

Suppose a measurement window contains weight $w$ with centroid $B_{\rm in}$, and the excluded part has centroid $B_{\rm out}$. Then

$$\bar B-B_{\rm in}=(1-w)(B_{\rm out}-B_{\rm in}).$$

Weak intensity at high binding energy can thus matter more to the centroid than to the area.

## 6. The second moment

The width shows which features of the spectrum belong to the uncorrelated initial state. Consider $Ha_i\Phi=a_iH\Phi+[H,a_i]\Phi$. Since $F_{aj}=0$, the Hamiltonian does not couple $\Phi$ to single excitations, and

$$H\Phi=E_{\rm HF}\Phi+\sum_{j<k,\,a<b}\langle ab\|jk\rangle\Phi_{jk}^{ab}.$$

After $a_i$ acts, only double excitations with $j,k\ne i$ survive.

In $[H,a_i]\Phi$, the labels $r,s$ must be occupied. If $q$ is also occupied it must refill $r$ or $s$. Using $a_r^\dagger a_sa_r\Phi=-a_s\Phi$ and $a_s^\dagger a_sa_r\Phi=a_r\Phi$ for $r\ne s$, these terms combine with $h$ to give $-\sum_rF_{ir}a_r\Phi=-\varepsilon_ia_i\Phi$. Empty $q=a$ leaves

$$-\sum_{a,\,j<k}\langle ia\|jk\rangle a_a^\dagger a_ka_j\Phi .$$

The one-hole state, the two-hole-one-particle states and the three-hole-two-particle states are mutually orthogonal. The squared norm of $(H-E_{\rm HF}+\varepsilon_i)a_i\Phi$ is therefore

$$\sigma^2=\sum_{a,\,j<k}|\langle ia\|jk\rangle|^2+
\sum_{\substack{a<b,\ j<k\\j,k\ne i}}|\langle ab\|jk\rangle|^2 .$$

The first, ionic sum contains relaxation and Auger-type couplings. The second comes from pairs that are spectators of the core removal. For separated, non-interacting copies of a system it adds copy by copy, so it grows with system size. It reflects the mismatch between an uncorrelated $\Phi$ and the exact Hamiltonian, and should not be read as a physical linewidth.

## 7. When the initial state or the dipole factor changes

**Correlated initial state.** Replace $\Phi$ by the exact ground state $\Psi$ and measure binding energies from its energy. The normalized centroid is $\langle\Psi|a_i^\dagger[H,a_i]|\Psi\rangle/n_i$, with $n_i=\langle\Psi|a_i^\dagger a_i|\Psi\rangle$. Ordering operators relative to $\Phi$ (braces) gives

$$[H,a_i]=-\varepsilon_ia_i-\tfrac12\sum_{qrs}\langle iq\|rs\rangle\{a_q^\dagger a_sa_r\}.$$

The first term contributes $-\varepsilon_i$ after division by $n_i$. The second has no expectation value in $\Phi$. Its leading contribution connects $\Phi$ on the left with the first-order double excitations on the right, whose amplitudes are $t_{ij}^{ab}=\langle ab\|ij\rangle/(\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b)$. The reverse matrix element vanishes because $a_i^\dagger$ cannot create an electron in an empty orbital. To second order in the fluctuation interaction,

$$\bar B=-\varepsilon_i-e_i,\qquad
e_i=\tfrac12\sum_{jab}\frac{|\langle ij\|ab\rangle|^2}{\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b}.$$

Here $e_i$ is the sum of the pair energies that contain $i$. With occupied levels below empty ones it is negative, so at this order the centroid rises. The sign of the complete shift is not fixed by this argument, because higher orders can outweigh the second when the ground state is strongly correlated.

**Varying dipole factor.** Let the intensities be multiplied by $g(B)\simeq g(\bar B)[1+s(B-\bar B)]$, where $s=d\ln g/dB$ at $\bar B$. Since $\sum_fI_f(B_f-\bar B)=0$, the normalization is unchanged to this order and the centroid moves by

$$\delta\bar B\simeq s\sigma^2 .$$

For a rough estimate, take a plane-wave photoelectron of wave number $k$ and a hydrogen-like 1s orbital of effective charge $Z$. The orbital's momentum amplitude is proportional to $(k^2+Z^2)^{-2}$, the dipole operator in velocity form supplies $k$, and the density of states another $k$. Hence $g\propto k^3/(k^2+Z^2)^4$. With kinetic energy $K=k^2/2$ and $dK=-dB$,

$$s=\frac{8}{2K+Z^2}-\frac{3}{2K}.$$

The linear estimate requires $|s|$ times the relevant spectral width to be small. Near threshold the sudden approximation itself fails, so the correction cannot repair the rule there.

## 8. A completely diagonalized model

Four electrons move in one dimension near charges 3 and 1, separated by 1.0 Å. Every $1/|x|$ is softened to $1/\sqrt{x^2+c^2}$, with $c=0.3$ Å for nuclear attraction and 0.5 Å for electron repulsion. Six orbitals give 90 final states with the required spin projection. Diagonalization yields a core centroid of 65.0176 eV, equal to $-\varepsilon_i$ at the printed precision. The digits refer to this grid and basis; removing the finite-difference error of the grid lowers both numbers by 0.004 eV. Valence removal gives 24.3869 eV from both routes. A removal orbital with core and valence amplitudes 0.8 and 0.6 gives 50.3905 eV, as expected from $0.64(65.0176)+0.36(24.3869)$ within rounding.

The strongest core line is at 64.3075 eV with weight 0.580, but weight 0.340 lies below it. The strongest line is therefore not the lower edge of this spectrum. This division of intensity is particular to the six-orbital basis: with eight orbitals the centroid moves by less than 0.01 eV, but the strongest line lies at 63.59 eV with weight 0.88 and only 0.04 falls below it. The balance equation places the mean of the other lines $0.7101/0.4201=1.690$ eV above the strongest one, at 65.998 eV, as direct summation does.

With all lower lines retained, cutting the spectrum 20, 50 and 100 eV above the strongest line gives centroids of 64.005, 64.723 and 64.975 eV. Even the widest of these windows misses 0.043 eV of the full centroid.

The ionic and spectator variances are 38.858 and 21.547 eV², which reproduce the rms width of 7.772 eV. Correlating the initial state shifts the centroid by 0.0583 eV; second order gives 0.0560 eV. When the interaction is scaled by 0.1 and then 0.05, the ratio of exact to second-order shift falls from 1.078 to 1.043, consistent with an approach to one at weak coupling. At a photon energy of 1500 eV and $Z=2.7$, the varying dipole factor shifts the centroid by 0.0995 eV directly and by 0.0944 eV in the linear estimate, which is 5% below the direct value. Both include the spectator variance; with the exact ground state as initial state the variance is 34.6 eV², near the ionic part, and the direct shift is 0.056 eV.

## 9. Boron 1s removal from BF3

The planar molecule has a chosen B–F length of 1.31 Å. Hartree-Fock theory in an uncontracted cc-pVDZ basis of 104 functions gives

$$-\varepsilon_{\rm B1s}=212.179\ {\rm eV}=7.79745\ {\rm hartree}.$$

The independently evaluated energy of the frozen ion minus that of the molecule is also 212.179 eV. By the theorem this is the centroid of the full spectrum in this basis; that spectrum was not diagonalized. The value is not converged in the basis: uncontracted cc-pCVTZ on boron with cc-pVTZ on fluorine, called the larger basis below, gives 211.63 eV, lower by 0.55 eV.

A self-consistent core-hole determinant $R$ gives 203.809 eV, so the relaxation energy is 8.371 eV. Its squared overlap with the frozen ion is $I_0=0.850$. In the larger basis these become 203.10 eV and 8.53 eV, while $I_0$ remains 0.850. If $R$ were an exact eigenstate, the remaining intensity would have its mean

$$8.371/0.150\simeq55.8\ {\rm eV}$$

above the main line. Because $R$ is approximate, it still couples to the rest of the frozen state. Let $P=|R\rangle\langle R|$, $Q=1-P$, $E_R=\langle R|H|R\rangle$ and $E_{\rm fr}=\langle a_i^\dagger Ha_i\rangle$. Expanding $QHQ=H-PH-HP+PHP$ gives the mean energy of the remainder above $R$:

$$\frac{E_{\rm fr}-2I_0\widetilde E+I_0E_R}{1-I_0}-E_R,\qquad
\widetilde E=\frac{\langle R|H|a_i\Phi\rangle}{\langle R|a_i\Phi\rangle}.$$

Its value is 45.7 eV. The two values would coincide if $R$ were an exact eigenstate, since then $\widetilde E=E_R$; their 10 eV difference shows that it is not. The larger basis gives 56.8 and 46.4 eV. Neither value predicts the position of an observed satellite peak. The full mean also includes spectator excitations caused by the uncorrelated initial state: the spectator contribution to the rms width is 126.7 eV, against 31.0 eV for the ionic part. The spectator value depends strongly on the basis: it is 81 eV in the larger basis, whose fluorine functions are contracted, while the ionic part is 31.3 eV there.

### Consequence for quantification

Let $S$ be the sensitivity for the whole boron 1s spectrum and $n$ the boron density. Integrating only the main line gives an area $A=SnI_0$, apart from instrumental factors. At this level of theory 15% of the signal is omitted, and the correction factor is $1/0.850=1.18$. In a composition ratio the corrections cancel if both elements have the same main-line fraction. If $S$ was calibrated from main lines under the same integration rule, $I_0$ is already included and must not be applied again.

### Comparison with a real measurement

The photon energy of 1500 eV is close to that of aluminium K-alpha radiation, the bond length is typical of the molecule, and boron 1s energies are roughly 200 eV. The peak maximum should be compared with the relaxed energy, not with the centroid. Of the omissions estimated here, the variation of the dipole factor gives the largest centroid shift, although the estimates are too rough for a firm ranking. With $Z=4.7$, $K=1500-212.2=1287.8$ eV and $Z^2=22.09$ hartree, or 601 eV,

$$s=\frac{8}{3177}-\frac{3}{2576}=0.00135\ {\rm eV}^{-1},\qquad s(31.04)^2\simeq1.3\ {\rm eV}.$$

The ionic variance is used because the spectator part is an artefact of $\Phi$. About half of it comes from configurations more than 300 eV above the centroid, judged by orbital-energy differences, where $g$ is no longer linear; keeping the full $g(B)$ for each configuration at second order gives about 2.0 eV instead of 1.3 eV. With the dipole operator in length form, the same plane-wave model has $(k^2+Z^2)^6$ in the denominator of $g$ and gives about 2.5 eV, so only the order of magnitude is meaningful. Initial-state correlation adds about 0.8 eV, a value limited both by the second-order treatment and by a basis without functions designed for core correlation; the larger basis raises it to 1.1 eV. Scalar relativity, treated in the one-electron part of the Hamiltonian only, adds 0.04 eV. Recoil of a free boron atom would take 0.065 eV from the photoelectron and raise the apparent binding energy by that amount. These are estimates of separate effects, not a complete corrected spectrum.

Contracting the basis changes $-\varepsilon_{\rm B1s}$ to 212.284 eV, only 0.1 eV higher, but reduces the relaxation energy to 6.552 eV. Contraction therefore harms the main line far more than the centroid, although neither is converged at the double-zeta level. In a film, inelastic losses during transport add intensity at high apparent binding energy. They must be separated from intrinsic satellites before the rule is applied, and a background that removes both will bias the centroid downward. The remaining computed values are in the numerical output.

## Numbers as computed

```
MODEL: charges 3 and 1, four electrons, six orbitals
separation 1.0 angstrom
softening: nuclear 0.3, electron 0.5 angstrom
number of ionic final states 90
core -eps 65.0176 eV
core spectrum centroid 65.0176 eV
valence -eps 24.3869 eV
valence spectrum centroid 24.3869 eV
mixed removal (0.8, 0.6) centroid 50.3905 eV
main core line 64.3075 eV, weight 0.57992
mean of all other lines 65.998 eV
weight below the main line 3.40e-01
centroid, window to main+20 eV: 64.0054 eV
centroid, window to main+50 eV: 64.7234 eV
centroid, window to main+100 eV: 64.9748 eV
rms width 7.772 eV
variance, ionic part 38.858 eV^2
variance, spectator part 21.547 eV^2
HF weight in exact ground state 0.9902
correlation shift, exact 0.0583 eV
correlation shift, second order 0.0560 eV
exact/second order at coupling 0.1: 1.0782
exact/second order at coupling 0.05: 1.0425
dipole-factor shift, direct 0.0995 eV
dipole-factor shift, slope*variance 0.0944 eV
BF3, B 1s removal, HF/uncontracted cc-pVDZ
B-F length 1.31 angstrom, 104 basis functions
-eps(B 1s) = centroid 212.179 eV = 7.79745 Ha
frozen-ion energy difference 212.179 eV
relaxed core-hole energy 203.809 eV
relaxation energy 8.371 eV
main-line weight 0.8500, remainder 0.1500
mean satellite above main, simple 55.80 eV
mean satellite above main, corrected 45.73 eV
rms width, ionic part 31.04 eV
rms width, spectator part 126.65 eV
Neglected effects in BF3
scalar relativity on -eps +0.042 eV
initial-state correlation, 2nd order +0.822 eV
photon energy 1500 eV, 1s charge 4.7
dipole-factor variation +1.304 eV
recoil of a free B atom (11 u) 0.065 eV
contracted cc-pVDZ: -eps 212.284 eV
contracted cc-pVDZ: relaxation 6.552 eV
```
